# Half-Grid Discretization of the BenDaniel-Duke Equation for an AlGaN/GaN Well: test program

```python
"""Result under test: the half-grid (flux-form) BenDaniel-Duke matrix is Hermitian,
conserves probability current, and its levels converge as h^2 to Airy-exponential
matching, with the leading error coefficient predicted from the exact state.
Model: z<0 barrier (V0, mass MB); z>0 well (V = SLOPE*z, mass MW).
Units: eV, nm, fs; masses in electron masses; A0 = hbar^2/(2 m_e) in eV nm^2.
J = psi'/m is the mass-weighted slope. h is the grid step.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy

A0 = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
HBAR = sc.hbar / sc.e * 1e15
V0, MW, MB, FIELD = 0.50, 0.20, 0.25, 1.0      # eV, m_e, m_e, MV/cm
SLOPE = 0.1 * FIELD                            # eV/nm
BOX = 20.0                                     # nm on each side
EPS_R, GAP, TEMP = 9.5, 3.4, 300.0             # rough GaN values
BARRIER_FIELD, BARRIER_WIDTH = 0.5, 20.0       # MV/cm, nm


def matching_levels(mw=MW, mb=MB, flux_rule=True):
    """Bound levels; flux_rule=False imposes continuous psi' instead of psi'/m."""
    length = (A0 / (mw * SLOPE)) ** (1 / 3)
    ratio = mw / mb if flux_rule else 1.0

    def mismatch(e):
        ai, aip, _, _ = airy(-e / (SLOPE * length))
        return aip / length - ratio * np.sqrt(mb * (V0 - e) / A0) * ai

    es = np.linspace(1e-6, V0 - 1e-10, 2001)
    f = [mismatch(e) for e in es]
    return [brentq(mismatch, es[i], es[i + 1], xtol=1e-14)
            for i in range(2000) if f[i] * f[i + 1] < 0]


def make_grid(h, offset=0.0):
    n = round(BOX / h)
    return h * (np.arange(-n + 1, n) + offset)


def potential(z):
    v = np.where(z > 0, SLOPE * z, V0)
    v[np.abs(z) < 1e-9] = V0 / 2               # mean of the two limits
    return v


def face_masses(z, h, average_inverse=False):
    faces = np.concatenate(([z[0] - h / 2], z + h / 2))
    in_well = np.clip((faces + h / 2) / h, 0, 1)
    if average_inverse:
        return 1 / (in_well / MW + (1 - in_well) / MB)
    return in_well * MW + (1 - in_well) * MB


def grid_states(z, h, v, m, count=2):
    diag = A0 / h**2 * (1 / m[1:] + 1 / m[:-1]) + v
    off = -A0 / h**2 / m[1:-1]
    e, psi = eigh_tridiagonal(diag, off, select='i', select_range=(0, count - 1))
    psi = psi / np.sqrt(h)
    mid = np.argmin(np.abs(z))
    return e, psi * np.sign(psi[mid])


def standard(h, offset=0.0, count=2):
    z = make_grid(h, offset)
    e, psi = grid_states(z, h, potential(z), face_masses(z, h), count)
    return z, e, psi


# ---- exact bound states of the model
levels = matching_levels()
airy_len = (A0 / (MW * SLOPE)) ** (1 / 3)
exact = []
for e in levels:
    kappa = np.sqrt(MB * (V0 - e) / A0)
    x0 = -e / (SLOPE * airy_len)
    ai, aip, _, _ = airy(x0)
    amp2 = 1 / (airy_len * (aip**2 - x0 * ai**2) + ai**2 / (2 * kappa))
    p0 = amp2 * ai**2                          # psi(0)^2
    well = quad(lambda z: (SLOPE * z - e)**2 * amp2
                * airy(z / airy_len + x0)[0]**2, 0, BOX, limit=200)[0]
    vol = (MW * well + MB * (V0 - e)**2 * p0 / (2 * kappa)) / A0
    face = p0 * (SLOPE - 2 * kappa / MB * (MW * e + MB * (V0 - e)))
    exact.append(dict(e=e, kappa=kappa, x0=x0, ai=ai, amp2=amp2, p0=p0,
                      well=well, vol=vol, face=face, pb=p0 / (2 * kappa)))
g = exact[0]
assert len(levels) == 2

# ---- Hermiticity on random complex vectors, stencils applied directly
h = 0.2
z = make_grid(h)
v, m = potential(z), face_masses(z, h)
rng = np.random.default_rng(4)
u, w = rng.normal(size=(2, z.size)) + 1j * rng.normal(size=(2, z.size))
inv_node = (1 / m[1:] + 1 / m[:-1]) / 2


def flux_stencil(y):
    flux = np.diff(np.concatenate(([0], y, [0]))) / (h * m)
    return -A0 * np.diff(flux) / h + v * y


def node_stencil(y):
    return -A0 * inv_node * np.diff(np.concatenate(([0], y, [0])), 2) / h**2 + v * y


def defect(op):
    scale = np.linalg.norm(u) * np.linalg.norm(op(w))
    return abs(np.vdot(u, op(w)) - np.vdot(op(u), w)) / scale


defect_flux, defect_node = defect(flux_stencil), defect(node_stencil)
assert defect_flux < 1e-13 and defect_node > 1e-5

# ---- convergence with the interface on a node
steps = [0.2, 0.1, 0.05, 0.025]
errors, jumps = [], []
for h in steps:
    z, e, psi = standard(h)
    errors.append(e - np.array(levels))
    i0 = np.argmin(np.abs(z))
    y = psi[:, 0]
    jumps.append((y[i0 + 1] - y[i0]) / (h * MW) - (y[i0] - y[i0 - 1]) / (h * MB))
ratio_err = errors[2] / errors[3]
assert np.all(np.abs(ratio_err - 4) < 0.2)
assert abs(jumps[2] / jumps[3] - 2) < 0.1

# ---- leading error coefficients, both interface positions
hf = 0.0125
zf, ef, pf = standard(hf, count=3)
zm, em, pm = standard(hf, offset=0.5)
assert ef[2] > V0                              # no third bound level
coef = []
for i, s in enumerate(exact):
    pred_node = -(s['vol'] + s['face']) / 12
    pred_mid = -(s['vol'] - s['face'] / 2) / 12
    got_node, got_mid = (ef[i] - s['e']) / hf**2, (em[i] - s['e']) / hf**2
    gross = (abs(s['vol']) + abs(s['face'])) / 12
    assert abs(got_node - pred_node) < 0.02 * gross
    assert abs(got_mid - pred_mid) < 0.02 * gross
    coef.append((pred_node, got_node, pred_mid, got_mid))

# ---- wavefunction, penetration and slopes at the interface
i0 = np.argmin(np.abs(zf))
y = pf[:, 0]
psi_exact = np.where(zf > 0, airy(np.maximum(zf, 0) / airy_len + g['x0'])[0],
                     g['ai'] * np.exp(g['kappa'] * np.minimum(zf, 0)))
psi_exact = psi_exact * np.sqrt(g['amp2'])
psi_error = np.max(np.abs(y - psi_exact))
assert psi_error < 1e-3
pb_grid = hf * (np.sum(y[:i0]**2) + y[i0]**2 / 2)
assert abs(pb_grid / g['pb'] - 1) < 2e-3
slope_r = (-3 * y[i0] + 4 * y[i0 + 1] - y[i0 + 2]) / (2 * hf)
slope_l = (3 * y[i0] - 4 * y[i0 - 1] + y[i0 - 2]) / (2 * hf)
flux_exact = g['kappa'] * np.sqrt(g['p0']) / MB
assert abs(slope_r / MW / flux_exact - 1) < 1e-3
assert abs(slope_l / MB / flux_exact - 1) < 1e-3

# ---- probability current of a two-state packet through the first well face


def packet(t):
    return (pf[:, 0] * np.exp(-1j * ef[0] * t / HBAR)
            + pf[:, 1] * np.exp(-1j * ef[1] * t / HBAR)) / np.sqrt(2)


def prob_left(t):
    return hf * np.sum(np.abs(packet(t)[:i0 + 1])**2)


t, dt = 3.0, 0.01
loss_rate = -(prob_left(t + dt) - prob_left(t - dt)) / (2 * dt)
q = packet(t)
current = 2 * A0 / (HBAR * MW * hf) * np.imag(np.conj(q[i0]) * q[i0 + 1])
assert abs(current) > 1e-4 and abs(loss_rate / current - 1) < 1e-4

# ---- faults: one-sided V, averaged inverse mass, node-mass stencil
v_bad = potential(zf)
v_bad[i0] = 0.0
shift_v = grid_states(zf, hf, v_bad, face_masses(zf, hf))[0][0] - ef[0]
pred_v = -hf * V0 * g['p0'] / 2
assert abs(shift_v / pred_v - 1) < 0.03
shift_m = grid_states(zm, hf, potential(zm), face_masses(zm, hf, True))[0][0] - em[0]
mean_m, mean_inv = (MW + MB) / 2, (1 / MW + 1 / MB) / 2
pred_m = A0 * hf * flux_exact**2 * mean_m**2 * (mean_inv - 1 / mean_m)
assert abs(shift_m / pred_m - 1) < 0.03
mf = face_masses(zf, hf)
inv = (1 / mf[1:] + 1 / mf[:-1]) / 2           # same spectrum after symmetrizing
e_node = eigh_tridiagonal(2 * A0 * inv / hf**2 + potential(zf),
                          -A0 * np.sqrt(inv[1:] * inv[:-1]) / hf**2,
                          select='i', select_range=(0, 0), eigvals_only=True)[0]
e_wrong = matching_levels(flux_rule=False)[0]
assert abs(e_node - e_wrong) < 5e-4 < abs(e_node - g['e']) / 4

# ---- sizes of neglected effects
h = 0.05
z, e_ref, psi = standard(h)
m, i0 = face_masses(z, h), np.argmin(np.abs(z))
v_tilt = potential(z) + np.where(z < 0, -0.1 * BARRIER_FIELD * z, 0)
shift_tilt = grid_states(z, h, v_tilt, m)[0][0] - e_ref[0]
sheet = EPS_R * sc.epsilon_0 * FIELD * 1e8 / sc.e * 1e-18        # nm^-2
coulomb = sc.e / (4 * np.pi * sc.epsilon_0 * EPS_R) * 1e9        # eV nm
dens = psi[:, 0]**2
exchange = -coulomb * h * np.sum(dens * (3 * sheet * dens / np.pi)**(1 / 3))
nonparabolic = -g['well'] / GAP
shift_mass = matching_levels(mw=1.1 * MW)[0] - g['e']
v_sc = potential(z)
for _ in range(200):
    e_sc, p_sc = grid_states(z, h, v_sc, m, 1)
    d = p_sc[:, 0]**2
    beyond = cumulative_trapezoid(d[::-1], dx=h, initial=0)[::-1]
    v_new = v_sc.copy()
    v_new[i0:] = cumulative_trapezoid(SLOPE * beyond[i0:], dx=h, initial=0)
    v_new[i0] = V0 / 2
    change = np.max(np.abs(v_new - v_sc))
    v_sc = 0.5 * (v_sc + v_new)
    if change < 1e-10:
        break
assert change < 1e-9
drop = v_sc[-1]
assert abs(drop - SLOPE * h * np.sum(z[i0:] * d[i0:])) < 1e-3 * drop
assert e_sc[0] < drop < GAP
dos = MW / (2 * np.pi * A0)                    # per eV nm^2, both spins
fermi = sheet / dos
kt = sc.k * TEMP / sc.e


def filling(mu):
    return dos * kt * np.log1p(np.exp((mu - np.array(levels)) / kt))


mu = brentq(lambda x: filling(x).sum() - sheet, 0, V0)
upper_share = filling(mu)[1] / sheet

print(f"offset {V0:.2f} eV; masses well {MW:.2f}, barrier {MB:.2f} m_e")
print(f"field {FIELD:.2f} MV/cm = {SLOPE:.2f} eV/nm; box {BOX:.0f} nm each side")
print(f"hbar^2/(2 m_e) = {A0:.6f} eV nm^2; Airy length = {airy_len:.4f} nm")
print(f"Airy energy eFL = {SLOPE * airy_len:.5f} eV")
for i, s in enumerate(exact):
    print(f"level {i+1}: E = {s['e']:.7f} eV, kappa = {s['kappa']:.4f} 1/nm,"
          f" psi(0)^2 = {s['p0']:.5f} 1/nm, in barrier = {100*s['pb']:.3f} %")
print(f"Hermiticity defect: flux form {defect_flux:.1e}, node-mass {defect_node:.1e}")
for h_, er, ju in zip(steps, errors, jumps):
    print(f"h = {h_:.3f} nm: E_h-E = {1e3*er[0]:+.5f}, {1e3*er[1]:+.5f} meV;"
          f" face-flux jump = {ju:+.6f} nm^-3/2 per m_e")
print(f"error ratios h 0.05/0.025: {ratio_err[0]:.4f}, {ratio_err[1]:.4f}")
for i, (s, c) in enumerate(zip(exact, coef)):
    print(f"level {i+1}: A = {s['vol']:.5f}, B = {s['face']:.5f} eV/nm^2")
    print(f"  on node: predicted {c[0]:.6f}, grid {c[1]:.6f} eV/nm^2")
    print(f"  midway:  predicted {c[2]:.6f}, grid {c[3]:.6f} eV/nm^2")
print(f"fine step for the tests = {hf:.4f} nm; max psi error {psi_error:.1e} nm^-1/2")
print(f"slopes: barrier {slope_l:.5f}, well {slope_r:.5f} nm^-3/2,"
      f" ratio well/barrier {slope_r/slope_l:.5f}")
print(f"exact flux psi'/m = {flux_exact:.5f} nm^-3/2 per m_e")
print(f"packet at {t:.1f} fs: loss rate {loss_rate:.7f}, current {current:.7f} 1/fs")
print(f"one-sided V: shift {1e3*shift_v:.5f}, predicted {1e3*pred_v:.5f} meV")
print(f"mean 1/m: shift {1e3*shift_m:.6f}, predicted {1e3*pred_m:.6f} meV")
print(f"node-mass stencil: E = {e_node:.6f} eV; continuous-psi' root {e_wrong:.6f} eV")
print(f"rough inputs: eps_r {EPS_R}, gap {GAP} eV, T {TEMP:.0f} K, kT {1e3*kt:.2f} meV")
print(f"sheet density eps*F/e = {sheet*1e14:.3e} cm^-2")
print(f"zero-T Fermi level above level 1, in-plane mass = well mass: {1e3*fermi:.2f} meV")
print(f"one-subband Hartree well: E1 = {e_sc[0]:.5f} eV, shift {1e3*(e_sc[0]-e_ref[0]):.2f} meV")
print(f"one-subband Hartree well: total band drop = {drop:.5f} eV, over gap = {drop/GAP:.4f}")
print(f"one-subband Hartree well: deep band edge minus zero-T Fermi level ="
      f" {1e3*(drop-e_sc[0]-fermi):.2f} meV")
print(f"barrier field {BARRIER_FIELD} MV/cm: shift {1e3*shift_tilt:+.2f} meV")
print(f"local exchange, first order: {1e3*exchange:+.2f} meV")
print(f"nonparabolicity, bulk well term only, not the full shift: {1e3*nonparabolic:+.2f} meV")
print(f"well mass +10 %: shift {1e3*shift_mass:+.2f} meV")
print(f"second-subband share at {TEMP:.0f} K, triangular well: {100*upper_share:.4f} %")
print(f"decay factor exp(-2 kappa d), d = {BARRIER_WIDTH:.0f} nm:"
      f" {np.exp(-2*g['kappa']*BARRIER_WIDTH):.2e}")
print("all assertions hold")
```

Printed output:

```
offset 0.50 eV; masses well 0.20, barrier 0.25 m_e
field 1.00 MV/cm = 0.10 eV/nm; box 20 nm each side
hbar^2/(2 m_e) = 0.038100 eV nm^2; Airy length = 1.2396 nm
Airy energy eFL = 0.12396 eV
level 1: E = 0.2182993 eV, kappa = 1.3596 1/nm, psi(0)^2 = 0.20814 1/nm, in barrier = 7.655 %
level 2: E = 0.4270008 eV, kappa = 0.6921 1/nm, psi(0)^2 = 0.17933 1/nm, in barrier = 12.955 %
Hermiticity defect: flux form 1.8e-17, node-mass 2.5e-04
h = 0.200 nm: E_h-E = +0.42160, -0.35554 meV; face-flux jump = +0.074545 nm^-3/2 per m_e
h = 0.100 nm: E_h-E = +0.10602, -0.08892 meV; face-flux jump = +0.037787 nm^-3/2 per m_e
h = 0.050 nm: E_h-E = +0.02654, -0.02223 meV; face-flux jump = +0.018958 nm^-3/2 per m_e
h = 0.025 nm: E_h-E = +0.00664, -0.00556 meV; face-flux jump = +0.009487 nm^-3/2 per m_e
error ratios h 0.05/0.025: 3.9985, 3.9999
level 1: A = 0.10999, B = -0.23746 eV/nm^2
  on node: predicted 0.010623, grid 0.010622 eV/nm^2
  midway:  predicted -0.019060, grid -0.019060 eV/nm^2
level 2: A = 0.19170, B = -0.08498 eV/nm^2
  on node: predicted -0.008893, grid -0.008893 eV/nm^2
  midway:  predicted -0.019516, grid -0.019516 eV/nm^2
fine step for the tests = 0.0125 nm; max psi error 8.8e-06 nm^-1/2
slopes: barrier 0.62020, well 0.49625 nm^-3/2, ratio well/barrier 0.80016
exact flux psi'/m = 2.48110 nm^-3/2 per m_e
packet at 3.0 fs: loss rate 0.0246202, current 0.0246202 1/fs
one-sided V: shift -0.65517, predicted -0.65045 meV
mean 1/m: shift 0.008144, predicted 0.008245 meV
node-mass stencil: E = 0.227691 eV; continuous-psi' root 0.227754 eV
rough inputs: eps_r 9.5, gap 3.4 eV, T 300 K, kT 25.85 meV
sheet density eps*F/e = 5.250e+12 cm^-2
zero-T Fermi level above level 1, in-plane mass = well mass: 62.84 meV
one-subband Hartree well: E1 = 0.17628 eV, shift -42.05 meV
one-subband Hartree well: total band drop = 0.20818 eV, over gap = 0.0612
one-subband Hartree well: deep band edge minus zero-T Fermi level = -30.94 meV
barrier field 0.5 MV/cm: shift +1.29 meV
local exchange, first order: -37.15 meV
nonparabolicity, bulk well term only, not the full shift: -3.93 meV
well mass +10 %: shift -3.67 meV
second-subband share at 300 K, triangular well: 0.1323 %
decay factor exp(-2 kappa d), d = 20 nm: 2.41e-24
all assertions hold
```
